Dear colleague,

In equilibrium, the heat current along the edge of an Abelian quantum Hall state is fixed by its temperature and by one integer, the number $c$ of downstream modes minus the number of upstream modes. I derive this below, together with the heat capacity of the edge and the conductance you would find between two contacts, and then evaluate the results for a model of the $\nu=3/5$ state in GaAs.

## Premises and conventions

Take a two-dimensional electron system in a strip $0<y<W$ that runs along $x$, in a perpendicular magnetic field. The electron charge is $-e$, and $h=2\pi\hbar$. I make four assumptions.

1. The bulk has a gap $\Delta\gg k_BT$, and I omit its excitations. The two edges exchange neither charge nor energy across the strip, and the electrons exchange no energy with phonons.

2. An edge, with coordinate $s$ along it, carries $N$ Hermitian density fields $\rho_i(s)$, collected in a column $\rho$. They obey
$$[\rho_i(s),\rho_j(s')]=-\frac{i}{2\pi}\,(K^{-1})_{ij}\,\partial_s\delta(s-s'),\tag{1}$$
where $K$ is a symmetric, invertible integer matrix that characterises an Abelian Hall state. The excess number of electrons per length is $Q^{T}\rho$, with $Q$ an integer column.

3. The edge Hamiltonian is
$$H=\pi\hbar\int ds\;\rho^{T}V\rho .\tag{2}$$
The real symmetric matrix $V$ has the dimension of a velocity and contains the confinement and the short-range interactions. It is positive definite, so that the energy is bounded below. Energies are measured from the electrochemical potential. In the thermal problem this potential is the same on both edges, and the energy current is then the heat current.

4. Each edge is in thermal equilibrium, with one temperature $T$ for all its modes. Its length $L$ is much greater than $\hbar v/k_BT$ for every mode velocity $v$, and I take the limit $L\to\infty$.

I orient $s$ so that the number
$$\nu=Q^{T}K^{-1}Q$$
is positive, and I call the direction of increasing $s$ *downstream*. The sign of the magnetic field is chosen so that downstream is $+x$ on the edge at $y=0$ and $-x$ on the edge at $y=W$.

The transport coefficients are defined by $j_i=-\sigma_{ij}\partial_jU$ for the electric current and $j_i^{\rm heat}=-\kappa_{ij}\partial_jT$ for the heat current, where $U$ is the voltage. With no gradient along $x$, integration across the strip gives the forms I shall use,
$$I=\sigma_{xy}\,(U_0-U_W),\qquad I_{\rm heat}=\kappa_{xy}\,(T_0-T_W).\tag{3}$$
Both currents are counted along $+x$, and the subscripts $0$ and $W$ label the edges.

## Equation of motion and electric current

The commutator (1) is a number rather than an operator, so the two factors of $\rho$ in (2) contribute equally to the commutator with $H$:
$$[H,\rho_i(s)]=2\pi\hbar\sum_{jk}\int ds'\,V_{jk}\,\rho_k(s')\,[\rho_j(s'),\rho_i(s)]=i\hbar\,(K^{-1}V\partial_s\rho)_i .$$
The Heisenberg equation $\partial_t\rho=(i/\hbar)[H,\rho]$ becomes
$$\partial_t\rho=-K^{-1}V\,\partial_s\rho .\tag{4}$$
This is a continuity equation, and it identifies the electron number current as $Q^{T}K^{-1}V\rho$.

To find the meaning of $\nu$, shift the electrochemical potential of one edge by $\mu=-eU$. The mean density minimises $H-\mu\int ds\,Q^{T}\rho$, which requires $hV\langle\rho\rangle=\mu Q$. The number current is then $\mu\,Q^{T}K^{-1}Q/h=\nu\mu/h$, and the downstream electric current is $\nu e^2U/h$. The two edges run in opposite directions, so their currents subtract, and (3) gives
$$\sigma_{xy}=\nu\,\frac{e^2}{h}.\tag{5}$$
Thus $\nu$ is the Hall conductance in units of $e^2/h$, and my conventions make $\sigma_{xy}$ positive.

## Separation into chiral modes

Since $V$ is positive definite, it has a symmetric positive definite square root $V^{1/2}$. The matrix $A=V^{1/2}K^{-1}V^{1/2}$ is real, symmetric and invertible. An orthogonal matrix $O$ therefore diagonalises it, with nonzero eigenvalues that I write as a sign times a speed:
$$O^{T}AO=\mathrm{diag}(\chi_av_a),\qquad \chi_a=\pm1,\quad v_a>0 .$$
Define new fields by
$$\eta=M\rho,\qquad M=\mathrm{diag}(v_a^{-1/2})\,O^{T}V^{1/2}.$$
Direct multiplication gives $MK^{-1}M^{T}=\mathrm{diag}(\chi_a)$ and $M^{T}\mathrm{diag}(v_a)M=V$. The first identity diagonalises the commutator and the second the Hamiltonian:
$$[\eta_a(s),\eta_b(s')]=-\frac{i}{2\pi}\,\chi_a\delta_{ab}\,\partial_s\delta(s-s'),\qquad H=\pi\hbar\sum_av_a\int ds\,\eta_a^2 .\tag{6}$$
In these variables (4) reads
$$\partial_t\eta_a=-\chi_av_a\,\partial_s\eta_a ,\tag{7}$$
so $\eta_a$ is a function of $s-\chi_av_at$. Each $\eta_a$ is an independent chiral boson, moving downstream if $\chi_a=+1$ and upstream if $\chi_a=-1$. The charge column $Q$ does not appear in (6). For a single field with $K=m>0$ and $Q=1$, for example, $\nu=1/m$ is absorbed by the rescaling $\eta=\sqrt m\,\rho$ and by the speed $v=V/m$.

The speeds depend on $V$, but the numbers $n_d$ and $n_u$ of downstream and upstream modes do not. Indeed, $A$ is congruent to $K^{-1}$, and Sylvester's law of inertia says that congruent real symmetric matrices have the same numbers of positive and of negative eigenvalues. The eigenvalues of $K^{-1}$ have the signs of those of $K$. Hence
$$c=\sum_a\chi_a=n_d-n_u\tag{8}$$
is the signature of $K$, whatever the positive definite $V$.

## Oscillators, energy and heat capacity

Impose periodic boundary conditions and expand
$$\eta_a(s)=\frac1L\sum_q\eta_{a,q}\,e^{iqs},$$
where $q$ is an integer multiple of $2\pi/L$ and $\eta_{a,q}^\dagger=\eta_{a,-q}$. The Fourier transform of the commutator in (6) is
$$[\eta_{a,q},\eta_{b,q'}]=\chi_a\,\frac{qL}{2\pi}\,\delta_{ab}\,\delta_{q,-q'} .$$
For each $q>0$ set $b_{aq}=\sqrt{2\pi/(qL)}\;\eta_{a,\chi_aq}$. Because $\chi_a^2=1$, these operators satisfy $[b_{aq},b_{aq}^\dagger]=1$ for either direction of motion. The terms $q$ and $-q$ of the Hamiltonian combine into
$$\frac{\pi\hbar v_a}{L}\,\frac{qL}{2\pi}\left(b_{aq}b_{aq}^\dagger+b_{aq}^\dagger b_{aq}\right)=\hbar v_aq\left(b_{aq}^\dagger b_{aq}+\tfrac12\right).$$
Measuring the energy from the ground state, we have
$$H=\sum_a\sum_{q>0}\hbar v_aq\;b_{aq}^\dagger b_{aq}+\frac{\pi\hbar}{L}\sum_av_a\,\eta_{a,0}^2 .$$
A chiral mode thus has one oscillator for each positive $q$.

The last sum contains $N$ quadratic degrees of freedom whose level spacing, of order $\hbar v_a/L$, is far below $k_BT$ by premise 4. Equipartition gives them a total mean energy $Nk_BT/2$. This does not grow with $L$, so it drops out of the energy per length in the limit.

The number of oscillator quanta is not constrained, so their occupation is the Bose function with zero chemical potential. Replacing $\sum_{q>0}$ by $L\int_0^\infty dq/2\pi$ and substituting $z=\hbar v_aq/k_BT$, I find the thermal energy per length of mode $a$:
$$u_a=\int_0^\infty\frac{dq}{2\pi}\,\frac{\hbar v_aq}{e^{\hbar v_aq/k_BT}-1}=\frac{(k_BT)^2}{2\pi\hbar v_a}\int_0^\infty\frac{z\,dz}{e^z-1}.$$
Expand $1/(e^z-1)=\sum_{n\ge1}e^{-nz}$. All terms are positive, so they may be integrated one by one:
$$\int_0^\infty\frac{z\,dz}{e^z-1}=\sum_{n=1}^\infty\frac1{n^2}=\frac{\pi^2}{6}.$$
The energy and the heat capacity per length of one mode are therefore
$$u_a=\frac{\pi k_B^2T^2}{12\,\hbar v_a},\qquad C_a=\frac{du_a}{dT}=\frac{\pi k_B^2T}{6\,\hbar v_a}.\tag{9}$$
The heat capacity of the edge is $C=\sum_aC_a$. Every mode adds to it with a positive sign, and the slowest mode adds the most.

## The heat current

The energy density of mode $a$ is $\mathcal E_a=\pi\hbar v_a\eta_a^2$, with its ground-state value subtracted. By (7) it obeys
$$\partial_t\mathcal E_a+\partial_s(\chi_av_a\mathcal E_a)=0,$$
so its energy current is $\chi_av_a\mathcal E_a$. The thermal average of $\mathcal E_a$ is $u_a$, and (9) gives the downstream heat current
$$J_a=\chi_av_au_a=\chi_a\,\frac{\pi k_B^2T^2}{12\,\hbar}=\chi_a\,\frac{\pi^2k_B^2T^2}{6h}.\tag{10}$$
The speed has cancelled: a slower mode stores more energy per length and moves it more slowly by the same factor. Summing over the modes with (8), we obtain
$$J(T)=\tfrac12\,c\,\kappa_0T^2,\qquad \kappa_0\equiv\frac{\pi^2k_B^2}{3h}.\tag{11}$$
This current contains neither $V$ nor $Q$, and it depends on $K$ through the signature alone.

Equation (11) also holds on a finite stretch of edge where (2) is supplemented by static local terms, such as tunnelling between modes at impurities or anharmonic interactions. Assume that these terms leave premise 1 intact and leave local averages far from the stretch unchanged. In equilibrium the mean energy density is stationary, so energy conservation makes the mean current the same at every $s$. Far from the stretch that current is (11), and it must therefore have the same value inside.

## The thermal Hall conductance

Now hold the two edges at temperatures $T_0$ and $T_W$. The edge at $y=0$ carries $J(T_0)$ along $+x$, and the edge at $y=W$ carries $J(T_W)$ along $-x$. The net current through a cross-section is
$$I_{\rm heat}=\tfrac12\,c\,\kappa_0\,(T_0^2-T_W^2)=c\,\kappa_0\,\frac{T_0+T_W}{2}\,(T_0-T_W).$$
It vanishes at equal temperatures, where the two edge currents cancel. Comparison with (3), with $T$ now the mean of the two temperatures, gives the result:
$$\boxed{\;\kappa_{xy}=c\,\frac{\pi^2k_B^2T}{3h},\qquad c=n_d-n_u\;}\tag{12}$$
You need not keep the temperature difference small, provided premises 1 to 4 hold on both edges, because the difference of squares was factorised without approximation.

Reversing the magnetic field reverses the downstream direction on both edges and changes the signs of both $\sigma_{xy}$ and $\kappa_{xy}$. Their ratio is unaffected, and by (5) and (12) it is
$$\frac{\kappa_{xy}}{\sigma_{xy}T}=\frac{c}{\nu}\,\frac{\pi^2k_B^2}{3e^2}.\tag{13}$$
If $K$ is the $N\times N$ unit matrix and all entries of $Q$ are 1, then $c=\nu=N$ and (13) is the Wiedemann–Franz law. In general the ratio differs from that law by the factor $c/\nu$, which is negative when upstream modes are in the majority.

## Conductance between two contacts

If you feed the edge from two contacts at different temperatures, the downstream and upstream modes come from different reservoirs, and the single temperature of premise 4 has to be established by energy exchange between them. To describe this I replace that single temperature by the following model, for $n_d,n_u\ge1$ and $c\ne0$.

Contacts at $x=0$ and $x=\Lambda$ have temperatures $T_1$ and $T_2$ and equal voltages. Each absorbs the modes that arrive and emits modes in equilibrium at its own temperature. Along an edge the downstream modes share a local temperature $T_d(s)$, and the upstream modes share $T_u(s)$. For any of these temperatures write $\theta=\kappa_0T^2/2$, which by (10) is the heat current of one mode. I assume that the power per length passing from the downstream to the upstream modes is $D/\ell$, where $D=\theta_d-\theta_u$ and $\ell$ is a constant length. Both $\ell$ and $\Lambda$ are taken larger than every $\hbar v_a/k_BT$.

On the edge at $y=0$, where $s=x$, the steady energy balance is
$$n_d\,\frac{d\theta_d}{ds}=-\frac{D}{\ell},\qquad -n_u\,\frac{d\theta_u}{ds}=\frac{D}{\ell},$$
with $\theta_d(0)=\theta_1$ and $\theta_u(\Lambda)=\theta_2$. Adding the equations shows that $J=n_d\theta_d-n_u\theta_u$ is constant. Dividing them by $n_d$ and $n_u$ before adding gives $dD/ds=cD/(n_dn_u\ell)$, so that
$$D(\Lambda)=\lambda\,D(0),\qquad \lambda=\exp\!\left(\frac{c\,\Lambda}{n_dn_u\ell}\right).$$
At the two ends the constant current can be written as $J=c\,\theta_1+n_uD(0)$ and $J=c\,\theta_2+n_d\lambda D(0)$. Eliminating $D(0)$ yields
$$J=c\,\frac{n_d\lambda\,\theta_1-n_u\theta_2}{n_d\lambda-n_u}.\tag{14}$$
The other edge carries the same expression along $-x$, with $\theta_1$ and $\theta_2$ interchanged. Subtract the two and use $\theta_1-\theta_2=\kappa_0T(T_1-T_2)$, with $T$ the mean contact temperature. The two-terminal conductance is then
$$G=\frac{I_{\rm heat}}{T_1-T_2}=\kappa_0T\;c\,\frac{n_d\lambda+n_u}{n_d\lambda-n_u}.\tag{15}$$

For $\Lambda\ll\ell$ we have $\lambda\to1$ and $G\to(n_d+n_u)\,\kappa_0T$, so you count all the modes. For $\Lambda\gg\ell$ the factor $\lambda$ tends to infinity if $c>0$ and to zero if $c<0$, and in both cases $G\to|c|\,\kappa_0T$.

The sign of $c$, which this limit of $G$ does not reveal, appears in the temperature of the edge. On a long edge $D$ decays exponentially away from one end, and beyond that region $\theta_d=\theta_u=J/c$, which restores premise 4. By (14), $J/c$ tends to $\theta_1$ for $c>0$ and to $\theta_2$ for $c<0$. A long edge therefore takes the temperature of the contact at its upstream end if $c>0$, and that of the contact at its downstream end if $c<0$.

## Illustration: a model of $\nu=3/5$ in GaAs

I assume that the state is described by
$$K=\begin{pmatrix}1&2&2\\2&1&2\\2&2&1\end{pmatrix}=2QQ^{T}-\mathbb 1,\qquad Q=\begin{pmatrix}1\\1\\1\end{pmatrix}.$$
Since $Q^{T}Q=3$, the column $Q$ is an eigenvector of $K$ with eigenvalue 5, and the two directions orthogonal to it have eigenvalue $-1$. Hence $\nu=3/5$, $n_d=1$, $n_u=2$ and $c=-1$.

For the velocity matrix I assume $V=v_n\mathbb 1+g\,QQ^{T}$, which has the same eigenvectors. The two upstream modes are orthogonal to $Q$, so they are neutral, and they have speed $v_n$. The downstream mode carries the charge and has speed $v_c=(v_n+3g)/5$.

The term in $g$ represents the charging energy per length, $e^2(Q^{T}\rho)^2/2C_{\rm el}$, and comparison with (2) gives $g=e^2/(hC_{\rm el})$. For the capacitance per length I model the edge as a conducting cylinder of radius $a$ whose axis lies a distance $d$ from a plane gate, in a uniform dielectric. For wavelengths much longer than $d$, electrostatics gives $C_{\rm el}=2\pi\varepsilon\varepsilon_0/\operatorname{arcosh}(d/a)$.

The compiled static dielectric constant of GaAs is $\varepsilon$ = 12.87 (300 K; Rakita 2019), and I assume that it applies at the temperature of the edge. The other assumed parameters are $a$ = 20 nm, $d$ = 200 nm, $v_n$ = 10000 m/s, $\Delta/k_B$ = 2 K and $\ell$ = 100 μm. The speeds, heat capacities and lengths that follow belong to this model.

Let the edges be at $T_0$ = 55 mK and $T_W$ = 45 mK, so that $T$ = 50 mK, and let their length be $\Lambda$ = 1000 μm. The charged mode then has $v_c$ = 9.92 × 10⁴ m/s and a thermal length $\hbar v_c/k_BT$ = 15.2 μm. This length is larger than that of the neutral modes, more than ten times $d$, and smaller than both $\ell$ and $\Lambda$. The gap ratio is $\Delta/k_BT$ = 40.

By (9), the heat capacity per length of an edge at the mean temperature is
$$C=\frac{\pi k_B^2T}{6\hbar}\left(\frac1{v_c}+\frac2{v_n}\right),$$
which comes to 9.94 × 10⁻¹⁸ J/(K m). The neutral modes hold 95.2 % of it.

The currents need none of the speeds. With $\kappa_0$ = 9.46 × 10⁻¹³ W/K², equation (11) gives $J(T_0)$ = −1.43 × 10⁻¹⁵ W and $J(T_W)$ = −9.58 × 10⁻¹⁶ W, so on each edge the heat flows upstream. The net current along $x$ is $I_{\rm heat}$ = −4.73 × 10⁻¹⁶ W, and the thermal Hall conductance is

$\kappa_{xy}=-\kappa_0T$ = −4.73 × 10⁻¹⁴ W/K.

Its sign is opposite to that of $\sigma_{xy}$, and the ratio (13) is $-5/3$ times the Wiedemann–Franz value.

If you apply the same two temperatures to the contacts instead, (15) becomes
$$\frac{G}{\kappa_0T}=\frac{2+\lambda}{2-\lambda},\qquad \lambda=e^{-\Lambda/2\ell},$$
which falls from 3 to 1 as the edge grows longer. The ratio equals $1+\delta$ at $\Lambda=2\ell\,\ln[(2+\delta)/2\delta]$, so for a tolerance $\delta$ = 0.01 you need an edge longer than 922 μm. The chosen length meets this condition and gives $G$ = 1.007 $|\kappa_{xy}|$ = 4.76 × 10⁻¹⁴ W/K.